# Read's avalanche equation, photodiode gain, and the constant gain-bandwidth product, part 2

How does the current gain \(M\) of an avalanche photodiode depend on the angular frequency \(\omega\) of the light modulation? The voltage \(V\) across its layer \(0<x<W\) is constant, and \(\xi=x/W\). Electrons move towards \(+x\), holes towards \(-x\), both at speed \(v\), and \(\tau=W/v\). Their current densities, taken as positive magnitudes \(J_n\) and \(J_p\), have the sum \(S\), whose spatial mean \(\bar S\) is the terminal current density, also written \(J\). The ionisation coefficient \(\alpha\) per unit path is set by the local field, of magnitude \(F\); the permittivity is \(\varepsilon\). The transport equations are

\[
\frac1v\frac{\partial J_n}{\partial t}=-\frac{\partial J_n}{\partial x}+\alpha S,\qquad
\frac1v\frac{\partial J_p}{\partial t}=\frac{\partial J_p}{\partial x}+\alpha S. \tag{1}
\]

With injected current \(J_s=J_n(0)+J_p(W)\), they give

\[
\tau\frac{d\bar S}{dt}=-\big[S(0)+S(W)\big]+2J_s+2\int_0^W\alpha S\,dx. \tag{4}
\]

Let \(a=\int_0^W\alpha\,dx\). The steady gain is \(M_0=1/(1-a)\), and breakdown is at \(a=1\). Read's closure takes \(S\) as uniform:

\[
\frac{\tau}{2}\frac{dJ}{dt}=(a-1)J+J_s. \tag{6}
\]

For amplitudes proportional to \(e^{i\omega t}\), and with \(B\) the frequency at which \(|M|^2=M_0^2/2\),

\[
M(\omega)=\frac{J}{J_s}=\frac{M_0}{1+i\omega M_0\tau/2}, \tag{7}
\]

\[
M_0B=\frac{1}{\pi\tau}. \tag{8}
\]

For uniform \(\alpha\) near breakdown, \(S\) in fact exceeds its edge value by a bulge \(i\omega\tau J\,\xi(1-\xi)\), and

\[
M(\omega)\simeq\frac{M_0}{1+i\omega M_0\tau/3},\qquad
M_0B\simeq\frac{3}{2\pi\tau}. \tag{12}
\]

For any distribution \(\alpha=a(t)\,g(x)\), with \(\int_0^W g\,dx=1\) and \(u(x)=\int_0^x g\,dx'\), let \(Q\) count each carrier in proportion to the ionisation it can still cause. Then

\[
\frac{dQ}{dt}=(a-1)\int_0^W gS\,dx+J_s. \tag{13}
\]

Near breakdown, for slow changes,

\[
Q=\tau_1J,\qquad \tau_1=\frac2v\int_0^W u(1-u)\,dx, \tag{14}
\]

and equation (13) becomes

\[
\tau_1\frac{dJ}{dt}=(a-1)J+J_s, \tag{15}
\]

and, for constant \(a\), the steps that led from equation (6) to (8) give

\[
M(\omega)=\frac{M_0}{1+i\omega M_0\tau_1},\qquad M_0B=\frac1{2\pi\tau_1}. \tag{16}
\]

These forms hold when the response is slow compared with a transit, \(M_0\tau_1\gg\tau\). The more concentrated the ionisation, the higher the gain must be before they apply.

The time \(\tau_1\) is the mean interval between successive generations of ionisation. A pair born at \(x\) covers every point \(y\) of the layer once, by its electron if \(y>x\) and by its hole if \(y<x\). The position of a following ionisation is thus distributed as \(g(y)\), whatever \(x\) was, and it occurs after a delay \(|x-y|/v\). A point \(s\) lies between \(x\) and \(y\) if one of them is to its left and the other to its right, which has probability \(2u(s)[1-u(s)]\). The mean distance \(|x-y|\) is the integral of this probability over \(s\), and division by \(v\) gives equation (14). For uniform ionisation \(u=\xi\), and the mean distance between two random points of the layer is \(W/3\):

\[
\tau_1=2\tau\int_0^1\xi(1-\xi)\,d\xi=\frac{\tau}{3}.
\]

Since \(u(1-u)\) is at most \(1/4\), equation (14) also gives the bound \(\tau_1\le\tau/2\). Read's value is thus the largest possible for equal coefficients and equal speeds. It is approached when half of the ionisation takes place in a thin sheet at each edge, so that \(u=1/2\) throughout the interior. A following ionisation is then equally likely to occur in the same sheet, after almost no delay, or in the opposite one, after a full transit. In this limit Read's closure is also justified directly: the ionisation integral in equation (4) is \(a[S(0)+S(W)]/2\), so the edge currents appear multiplied by \(a-1\), and the nonuniformity of \(S\) no longer matters at first order.

Other shapes give shorter times. For a coefficient that rises linearly from zero, \(u=\xi^2\) and \(\tau_1/\tau=2(1/3-1/5)=4/15\), or 0.267. For a bell \(g\propto\exp\{-[(\xi-0.5)/0.15]^2\}\) the ratio \(\tau_1/\tau\) is 0.120. For two edge sheets, each \(1/400\) of the layer wide, it is 0.499. These values and the uniform one were tested against the phase of the gain obtained from equations (1) at \(M_0=1000\) and \(\omega\tau=10^{-6}\), and all four agreed within 1 %. At high gain, with \(W\), \(v\) and \(M_0\) held fixed, concentrating the ionisation in one place thus raises the bandwidth in this model. At low gain the transit of the carriers also matters, and the advantage can be lost.

The treatment so far is restricted to high gain and slow modulation. For uniform, constant \(\alpha\) the equations can be solved without that restriction. Put \(z=i\omega\tau\), \(D=J_n-J_p\), and let a prime denote \(d/d\xi\). The difference and the sum of equations (1) are

\[
S'=-zD,\qquad D'=(2a-z)S .
\]

Differentiating the first and inserting the second,

\[
S''=-\theta^2S,\qquad \theta^2=z(2a-z)=2az-z^2 .
\]

With \(\rho=\theta/z\), the general solution is

\[
S=A\cos\theta\xi+C\sin\theta\xi,\qquad
D=-\frac{S'}{z}=\rho\,(A\sin\theta\xi-C\cos\theta\xi).
\]

Let electrons be injected at \(x=0\) and no holes at \(x=W\). For uniform \(\alpha\), hole injection at the other side gives the same gain, because exchanging the carriers and reflecting the layer leaves equations (1) unchanged. Since \(J_n=(S+D)/2\) and \(J_p=(S-D)/2\), the boundary conditions are \(S+D=2J_s\) at \(\xi=0\) and \(S=D\) at \(\xi=1\). Abbreviate \(\cos\theta\) and \(\sin\theta\) by \(\mathsf c\) and \(\mathsf s\). The second condition is

\[
A(\mathsf c-\rho\mathsf s)+C(\mathsf s+\rho\mathsf c)=0,
\]

which is satisfied by \(A=K(\mathsf s+\rho\mathsf c)\) and \(C=K(\rho\mathsf s-\mathsf c)\). The first condition, \(A-\rho C=2J_s\), then fixes \(K\):

\[
K\big[2\rho\mathsf c+(1-\rho^2)\mathsf s\big]=2J_s .
\]

The mean current is

\[
\bar S=\int_0^1S\,d\xi=\frac{A\mathsf s+C(1-\mathsf c)}{\theta}
=\frac{K}{\theta}\big[\mathsf s^2+\mathsf c^2-\mathsf c+\rho\mathsf s\big]
=\frac{K}{\theta}\big[1-\mathsf c+\rho\mathsf s\big],
\]

where the terms \(\rho\mathsf s\mathsf c\) have cancelled. Dividing by \(J_s\),

\[
M=\frac{2(1-\mathsf c+\rho\mathsf s)}{\theta\,[2\rho\mathsf c+(1-\rho^2)\mathsf s]} .
\]

From \(\rho^2=\theta^2/z^2=2a/z-1\) it follows that \(1-\rho^2=-2(a-z)/z\). Multiplying numerator and denominator by \(z/2\), and then dividing both by \(\theta^2\), gives

\[
M(\omega)=\frac{\dfrac{\sin\theta}{\theta}+z\,\dfrac{1-\cos\theta}{\theta^2}}
{\cos\theta-(a-z)\dfrac{\sin\theta}{\theta}} . \tag{17}
\]

The expression is even in \(\theta\), so the sign chosen for the square root is immaterial.

At low frequency \(\theta^2\simeq2az\), and to first order in \(z\)

\[
\frac{\sin\theta}{\theta}\simeq1-\frac{az}{3},\qquad
\frac{1-\cos\theta}{\theta^2}\simeq\frac12,\qquad \cos\theta\simeq1-az .
\]

The numerator of equation (17) is then \(1+z(1/2-a/3)\). In the denominator,

\[
1-az-(a-z)\Big(1-\frac{az}{3}\Big)\simeq(1-a)+z\Big(1-a+\frac{a^2}{3}\Big). \tag{18}
\]

Dividing, and using \(M_0(1-a)=1\),

\[
\frac{M}{M_0}\simeq1-z\Big(\frac12+\frac a3+\frac{M_0a^2}{3}\Big).
\]

With \(a=1-1/M_0\), one has \(M_0a^2=M_0-2+1/M_0\). The terms in \(1/M_0\) cancel and the bracket is \(M_0/3+1/6\). The low-frequency delay of the current behind the light is therefore

\[
t_d=\frac{2M_0+1}{6}\,\tau , \tag{19}
\]

at any gain, compared with \(M_0\tau/2\) from equation (7). The two agree at \(M_0=1\), where an electron simply crosses the layer and its current is centred at \(\tau/2\). At high gain equation (19) tends to \(M_0\tau/3\).

A zero of the denominator of equation (17) is a current that persists without injection and varies as \(e^{zt/\tau}\). Near breakdown equation (18) reduces to \((1-a)+z/3\), so

\[
z\simeq3(a-1). \tag{20}
\]

The current decays below breakdown and grows above it. Equations (1) were also followed in time without injection, starting from equal, uniform electron and hole currents. Between \(10\tau\) and \(20\tau\) the rate, in units of \(1/\tau\), was \(-0.0603\) at \(a=0.98\) and \(+0.0597\) at \(a=1.02\). The last digit is affected by the mesh of the simulation; the zeros of the denominator of equation (17) lie at \(-0.0602\) and \(+0.0598\). Equation (20) gives \(\mp0.0600\), whereas Read's equation would give \(2(a-1)=\mp0.0400\).

For a worked example take a layer of 500 nm and a speed of \(10^7\) cm/s, so that

\[
\tau=\frac{5\times10^{-5}\ \text{cm}}{10^{7}\ \text{cm/s}}=5.0\ \text{ps}.
\]

Let \(\alpha=\alpha_0\exp(-F_0/F)\), with \(\alpha_0=6\times10^6\) cm\(^{-1}\) and \(F_0=2.8\) MV/cm. Breakdown requires \(\alpha=1/W=2\times10^4\) cm\(^{-1}\), hence \(F=F_0/\ln(\alpha_0W)=2.8/\ln300=0.491\) MV/cm. A gain of 20 requires \(a=0.95\), and \(F=2.8/\ln(300/0.95)=0.487\) MV/cm, or 24.3 V across the layer. Read's product is \(1/(\pi\times5\ \text{ps})=63.7\) GHz, which gives a bandwidth of \(63.7/20=3.18\) GHz. Equation (17) gives 4.82 GHz. The low-frequency delay is \(41\times5/6=34.2\) ps, against 50 ps from Read's formula.

The product from equation (17), with the layer and the speed held fixed, is 88.6 GHz at \(M_0=1\), 100.5 at 2, 98.9 at 5, 97.3 at 10, 96.4 at 20 and 95.7 at 100. The limit from equation (12) is 95.5 GHz. Among these gains the product is not monotonic, but from \(M_0=2\) upwards it stays within 6 % of the limit, with a maximum of 100.7 GHz near \(M_0=2.3\). At \(M_0=1\) there is no avalanche, and the bandwidth is that of a single transit.

These parameters are rough, round values in the regime of the InP multiplication layer of a telecom photodiode, for which a gain-bandwidth product of roughly 100 GHz is a realistic size. That agreement should not be taken as confirmation, because in InP holes ionise more readily than electrons. Taking a rough ratio of 2 and keeping the gain at 20, the transport equations give 137 GHz for hole injection, which is the usual arrangement, and 71 GHz for electron injection. The ratio 2 is on the high side: published coefficients for InP put it nearer 1.6 at this field, for which hole injection gives about 122 GHz. The speed of \(10^7\) cm/s is also high for InP at such fields, and all these products scale in proportion to it. With equal coefficients but holes at 0.7 of the electron speed, the product falls from 96 to 79 GHz. These shifts are comparable to the difference between \(\tau/2\) and \(\tau/3\).

The factor of nearly 2 between the two kinds of injection can be traced. If the hole coefficient is \(2\alpha\), the steady electron current obeys \(dJ_n/dx=\alpha J_n+2\alpha(J-J_n)\), so

\[
J_n(x)=2J+[J_n(0)-2J]e^{-\alpha x}.
\]

Electron injection has \(J_n(0)=J_s\) and \(J_n(W)=J\); hole injection has \(J_n(0)=0\) and \(J_n(W)=J-J_s\). The gains are

\[
M_e=\frac1{2-e^{\alpha W}},\qquad M_h=\frac{e^{\alpha W}}{2-e^{\alpha W}} .
\]

Near breakdown \(e^{\alpha W}\to2\), so at the same bias holes give twice the gain. The decay rate of the avalanche does not depend on how it was started, and the product is therefore twice as large as well.

Real carriers must also gain energy before they can ionise. With a rough threshold of 2 eV, a carrier starting from rest must travel at least \(2\ \text{V}/(0.487\ \text{MV/cm})=41\) nm first, which is 8 % of the layer; energy lost to the lattice on the way makes the distance longer. The effect of this dead space on the bandwidth is not computed here, and it becomes a larger fraction in thinner layers.

The circuit sets further limits. For a diameter of 30 µm and a relative permittivity of 12.5, the capacitance of the 500 nm layer alone is 156 fF, and with 50 Ω the \(RC\) bandwidth is 20 GHz. A separate depleted drift layer of 1000 nm with the same permittivity is in series with it. It reduces the capacitance to a third and raises the \(RC\) bandwidth to 61 GHz, but it adds a transit time; a single transit at the same speed has a bandwidth of 44 GHz. The layer is in fact crossed twice, by the injected holes on the way in and by the multiplied electrons on the way out, so the limit it sets is lower: at \(M_0=2\) the bandwidth without \(RC\) is 17 GHz, against 50 GHz for the multiplication layer alone. At \(M_0=20\), with or without the drift layer, these effects only lower the bandwidth from 4.8 to about 4.6 GHz. At low gain they dominate, and the constant product then ceases to describe the device.

The feedback of the current on the field is weak here. A primary current of 1 µA becomes 20 µA and drops 1 mV across the load. Since \(\delta M_0/M_0=M_0\,\delta a\) and \(\delta a/a=(F_0/F)\,\delta V/V\), the gain falls by \(20\times0.95\times5.76\times10^{-3}/24.3=0.45\) %. The avalanche's space charge changes the field across half the layer by \(JW/(4\varepsilon v)\), about 3 V/cm if the current fills the whole diameter. These figures are for the multiplication layer alone. With the drift layer the load effect falls to 0.15 %, but the charge of the electrons crossing it lowers the multiplication field by about 9 V/cm and the gain by 0.2 %, or by 1.8 % if the same current is confined to a spot 10 µm across. Temperature matters more: if the breakdown field rises by a rough 0.1 % per kelvin, warming by 1 K at fixed bias lowers the gain from 20 to about 18. The remaining values are in the numerical output.

## Values computed for the example and the checks

```
layer width: 500 nm
saturated speed: 1.0e+07 cm/s
transit time tau: 5.00 ps
ionisation prefactor: 6.0e+06 1/cm
ionisation field scale: 2.80 MV/cm
coefficient at breakdown: 2.00e+04 1/cm
breakdown field: 0.4909 MV/cm
steady gain M0: 20; ionisation integral a: 0.950
field at this gain: 0.4865 MV/cm
voltage across layer at this gain: 24.33 V
bandwidth at M0, Read: 3.183 GHz
bandwidth at M0, full transport: 4.821 GHz
gain-bandwidth, Read: 63.66 GHz
gain-bandwidth, high-gain limit: 95.49 GHz
gain-bandwidth, full transport, M0 = 1: 88.59 GHz
gain-bandwidth, full transport, M0 = 2: 100.54 GHz
gain-bandwidth, full transport, M0 = 5: 98.89 GHz
gain-bandwidth, full transport, M0 = 10: 97.32 GHz
gain-bandwidth, full transport, M0 = 20: 96.43 GHz
gain-bandwidth, full transport, M0 = 50: 95.87 GHz
gain-bandwidth, full transport, M0 = 100: 95.68 GHz
low-frequency delay at M0: 34.17 ps
Read delay at M0: 50.00 ps
tau1/tau, uniform: 0.3333
tau1/tau, linear ramp: 0.2667
tau1/tau, central bell: 0.1197
tau1/tau, two edge sheets: 0.4992
current bulge at centre / (i omega tau S): 0.2492
simulated rate times tau, a = 0.98: -0.06027
  estimate 3(a-1): -0.06000
simulated rate times tau, a = 1.02: 0.05974
  estimate 3(a-1): 0.06000
unequal coefficients, hole/electron ratio: 2.0
  gain-bandwidth, electron injection: 70.82 GHz
  gain-bandwidth, hole injection: 137.39 GHz
hole/electron speed 0.7: gain-bandwidth 79.41 GHz
ionisation threshold: 2.0 eV
dead space: 41.1 nm, 8.2 % of layer
diameter: 30 um; load: 50 ohm
relative permittivity: 12.5
capacitance: 156.5 fF; RC bandwidth: 20.3 GHz
drift layer 1000 nm: transit bandwidth 44.3 GHz
primary current: 1.0 uA; output: 20.0 uA
gain loss by load voltage drop: 0.45 %
space-charge field variation: 3.20e-06 MV/cm
tunnelling inputs: gap 1.35 eV, mass 0.08 m_e
band-to-band tunnelling current estimate: 2.4e-13 A
breakdown-field rise: 0.10 % per K
gain after 1 K warming at fixed bias: 18.03
```
